# Zero-wavevector exchange correction for erf and erfc kernels on coarse k-meshes: a numerical check

```python
# Zero-wavevector exchange correction on a k-mesh (= supercell: vectors L, volume V, reciprocal K).
# Hartree atomic units.  xi_v = int d^3q v/(2pi)^3 - (1/V) sum_{K!=0} v(K).
# Result: xi_LR = xi_C - xi_SR, xi_SR = pi/(w^2 V) - S, S = sum_{L!=0} erfc(wL)/L,
# xi_C = Madelung term of 1/r, LR kernel erf(wr)/r, SR kernel erfc(wr)/r.
# Closed shell, N orbitals: Ex = -[N xi + (1/V) sum' v(K) F(K)], F = sum_ij |rho_ij(K)|^2.
# pi/w^2 alone gives the SR error -I, I = hole-image energy = N S + M2 Lam2/6 + M4 Lam4/120 + ...
# xi_LR leaves the LR error -[2 pi M2/(3V) - (I - N S)];  M2, M4 = r12 moments of the hole.
import numpy as np
from scipy.special import erfc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, lib
from pyscf.gto import ft_ao
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
pi = np.pi
meV = pc['Hartree energy in eV'][0]*1e3
ang = pc['Bohr radius'][0]*1e10
w, amix, a0 = 0.11, 0.25, 12.0   # HSE06 parameters; model lattice spacing

def norms(d, rmax):
    ax = [x*np.arange(-int(rmax/x)-1, int(rmax/x)+2) for x in d]
    r2 = ax[0][:, None, None]**2 + ax[1][None, :, None]**2 + ax[2][None, None, :]**2
    return np.sqrt(r2[(r2 > 1e-14) & (r2 <= rmax**2)])

def image_sum(d, om):
    r = norms(d, 6.5/om)
    return np.sum(erfc(om*r)/r)

def xi_lr_definition(d, om):
    integral = 2/pi*quad(lambda q: np.exp(-q*q/(4*om*om)), 0, 14*om, epsabs=1e-14)[0]
    k = norms(2*pi/np.array(d), 13*om)
    return integral - 4*pi/np.prod(d)*np.sum(np.exp(-k*k/(4*om*om))/k**2)

def xi_c_ewald(d):
    eta = np.sqrt(pi)/np.prod(d)**(1/3)
    return xi_lr_definition(d, eta) + pi/(eta**2*np.prod(d)) - image_sum(d, eta)

def xi_c_yukawa(d):   # real-space Yukawa sums extrapolated to zero screening
    r = norms(d, 70.0)
    kap = np.linspace(0.5, 1.0, 6)
    y = [4*pi/(k*k*np.prod(d)) - np.sum(np.exp(-k*r)/r) + k for k in kap]
    return np.polynomial.polynomial.polyfit(kap**2, y, 5)[0]

# SR kernel transform by quadrature
v0 = 4*pi*quad(lambda r: r*erfc(w*r), 0, 7/w)[0]
assert abs(v0/(pi/w**2) - 1) < 1e-9
vq = 4*pi/0.2*quad(lambda r: np.sin(0.2*r)*erfc(w*r), 0, 7/w)[0]
assert abs(vq/(4*pi*(1-np.exp(-0.04/(4*w*w)))/0.04) - 1) < 1e-8
print(f"omega = {w} 1/bohr, mixing a = {amix}, spacing = {a0} bohr")
print(f"v_SR(0) = {v0:.4f} hartree bohr^3")

# main identity: reciprocal definition vs Yukawa Madelung minus real-space erfc part
for name, d in (("cubic", [1., 1., 1.]), ("1x1x1.5", [1., 1., 1.5])):
    xc = xi_c_yukawa(d)
    assert abs(xc - xi_c_ewald(d)) < 1e-7
    for om in (0.5, 1.32, 3.0, 8.0):
        rhs = xc - (pi/(om*om*np.prod(d)) - image_sum(d, om))
        assert abs(xi_lr_definition(d, om) - rhs) < 1e-7
    assert abs(xc - (pi/(0.25*np.prod(d)) - image_sum(d, 0.5)) - 1/np.sqrt(pi)) < 1e-6
    assert abs(xi_lr_definition(d, 8.0) - (xc - pi/(64*np.prod(d)))) < 1e-7
    print(f"xi_C * L ({name}, Yukawa road) = {xc:.6f} (dimensionless)")

# frozen chloride ion
mol = gto.M(atom='Cl 0 0 0', charge=-1, basis='cc-pvdz', unit='Bohr', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-11; mf.kernel()
assert mf.converged
N = mol.nelectron//2
C = mf.mo_coeff; Co = C[:, :N]; P = Co @ Co.T; n = mol.nao; nb = mol.nbas
mo = lambda s, k: np.einsum('xmn,mi,nj->xij', mol.intor(s).reshape(k, n, n), C, C, optimize=True)
r1, r2, r4, rr = mo('int1e_r', 3), mo('int1e_r2', 1)[0], mo('int1e_r4', 1)[0], mo('int1e_rr', 9)
r2r = np.einsum('aabij->bij', mo('int1e_rrr', 27).reshape(3, 3, 3, n, n))
occ = (np.arange(n) < N)*1.0
m_p = 2*(occ*np.diag(r2) - np.sum(r1[:, :, :N]**2, axis=(0, 2)))
M2 = m_p[:N].sum()
M4 = (2*np.trace(r4[:N, :N]) + 2*np.sum(r2[:N, :N]**2) + 4*np.sum(rr[:, :N, :N]**2)
      - 8*np.sum(r2r[:, :N, :N]*r1[:, :N, :N]))
def form(Kv):
    rho = np.einsum('gmn,mi,nj->gij', ft_ao.ft_aopair(mol, Kv), Co, Co, optimize=True)
    return np.sum(abs(rho)**2, axis=(1, 2))
F01 = form(np.array([[0.06, 0.0, 0.08]]))[0]
assert abs(F01 - (N - 0.01*M2/6 + 1e-4*M4/120)) < 0.05*1e-4*M4/120
E_lr_iso = -np.sum(P*mf.get_k(mol, P, omega=w))
print(f"Cl- RHF/cc-pVDZ energy = {mf.e_tot:.6f} hartree, N = {N} orbitals")
print(f"M2 = {M2:.4f} bohr^2, M4 = {M4:.2f} bohr^4")
print(f"isolated LR exchange = {E_lr_iso:.6f} hartree")

cache = {}
def k_image(key):   # erfc exchange matrix from a copy of the ion at distance a0*sqrt(key)
    if key not in cache:
        dim = gto.M(atom=[['Cl', (0, 0, 0)], ['Cl', (0, 0, a0*np.sqrt(key))]], charge=-2,
                    basis='cc-pvdz', unit='Bohr', verbose=0)
        sl = (0, nb, 0, nb, nb, 2*nb, nb, 2*nb)
        eri = dim.intor('int2e', shls_slice=sl).reshape(n, n, n, n)
        with dim.with_range_coulomb(w):
            eri = eri - dim.intor('int2e', shls_slice=sl).reshape(n, n, n, n)
        ov = abs(Co.T @ dim.intor('int1e_ovlp')[:n, n:] @ Co).max()
        cache[key] = (np.einsum('mlsn,ls->mn', eri, P), ov)
    return cache[key]
print(f"largest neighbour orbital overlap = {k_image(1)[1]:.1e}")
assert k_image(1)[1] < 2e-3
e = mf.mo_energy
homo = abs(e - e[N-1]) < 1e-5
lumo = abs(e - e[N]) < 1e-5
print(f"3p shell size = {homo.sum()}, lowest virtual shell size = {lumo.sum()}")
print(f"m_p: 3p = {m_p[homo].mean():.4f}, virtual = {m_p[lumo].mean():.4f} bohr^2")

for m in (1, 2, 3):
    L = m*a0; d = [L]*3; V = L**3
    xc, S, k0 = xi_c_ewald(d), image_sum(d, w), pi/(w*w*V)
    xlr = xc - (k0 - S)
    k1 = (2*pi/L*np.arange(m)[:, None] + 2*pi/a0*np.arange(-3, 4)[None, :]).ravel()  # q+G
    Kv = np.stack(np.meshgrid(k1, k1, k1, indexing='ij'), -1).reshape(-1, 3)
    K2 = np.sum(Kv**2, 1); keep = (K2 > 1e-12) & (K2 < (13*w)**2)
    Kv, K2 = Kv[keep], K2[keep]
    body = -np.sum(4*pi*np.exp(-K2/(4*w*w))/K2*form(Kv))/V
    err = [body - N*x - E_lr_iso for x in (0.0, xc, xc - k0, xlr)]
    n2, mult = np.unique(np.rint(norms([1., 1., 1.], 5.7/w/L)**2).astype(int), return_counts=True)
    Kim = sum(c*k_image(int(s)*m*m)[0] for s, c in zip(n2, mult))
    I = np.sum(P*Kim)
    r = norms(d, 6.5/w); g = w**3/pi**1.5*np.exp(-(w*r)**2)
    lam2, lam4 = 4*pi*g.sum(), 4*pi*np.sum(g*(4*w**4*r*r - 6*w*w))
    t2, t4 = M2*lam2/6, M4*lam4/120
    assert abs(I - (N*S + t2 + t4)) < 0.6*abs(t4) + 1e-10   # sixth-moment term is omitted
    pred = -(2*pi*M2/(3*V) - (I - N*S))
    assert abs(err[3] - pred) < 1e-6                        # image penetration is omitted
    if m == 1:
        assert abs(err[3]) < 0.1*min(abs(x) for x in err[:3])
    else:
        assert abs(err[3]) > N*S
    shift = -np.einsum('mp,mn,np->p', C, Kim, C)
    sh, sv = shift[homo].mean(), shift[lumo].mean()
    if m == 1:
        assert abs(sh + S + m_p[homo].mean()*lam2/6) < 0.02*S
        assert abs(sv + m_p[lumo].mean()*lam2/6) < 0.02*S
    assert sv - sh > S
    print(f"--- mesh {m}x{m}x{m}: L = {L:.0f} bohr, omega*L = {w*L:.2f}")
    print(f"xi_C = {xc:.6f}, pi/(w^2 V) = {k0:.6f}, S = {S:.4e} hartree")
    print(f"xi_SR = {k0-S:.6f}, xi_LR = {xlr:.6f} hartree")
    print(f"LR error, xi = 0: {err[0]:+.5f}; xi_C: {err[1]:+.5f} hartree")
    print(f"LR error, xi_C-pi term: {err[2]:+.5f}; xi_LR: {err[3]:+.6f} hartree")
    print(f"2piM2/3V = {2*pi*M2/(3*V):.6f}, predicted LR error = {pred:+.6f} hartree")
    print(f"Lam2 = {lam2:.4e} hartree/bohr^2, Lam4 = {lam4:.4e} hartree/bohr^4")
    print(f"I = {I:.4e}; NS = {N*S:.4e}, M2 {t2:.3e}, M4 {t4:.3e} hartree")
    print(f"HSE error/electron: pi/w^2 {-amix*I/(2*N)*meV:+.4g}, "
          f"xi_SR {-amix*(I-N*S)/(2*N)*meV:+.4g} meV")
    print(f"HSE shifts: 3p {amix*sh*meV:+.4g}, virtual {amix*sv*meV:+.4g}, "
          f"aS = {amix*S*meV:.4g} meV")

Lc = brentq(lambda L: amix*image_sum([L]*3, w)*meV - 1.0, 10, 40)
x = w*Lc
asym = 6*np.exp(-x*x)/(np.sqrt(pi)*w*Lc**2)
ratio = image_sum([Lc]*3, w)/asym
assert 1 - 1/(2*x*x) < ratio < 1
print(f"aS = 1 meV at L = {Lc:.2f} bohr = {Lc*ang:.2f} angstrom, omega*L = {x:.3f}")
print(f"S / asymptotic form at that L = {ratio:.3f}")
s441, s222 = image_sum([4*a0, 4*a0, a0], w), image_sum([2*a0]*3, w)
assert s441 > 100*s222
print(f"aS: 4x4x1 (16 k) = {amix*s441*meV:.2f} meV, 2x2x2 (8 k) = {amix*s222*meV:.3f} meV")
print("all tests passed")
```

It prints:

```
omega = 0.11 1/bohr, mixing a = 0.25, spacing = 12.0 bohr
v_SR(0) = 259.6358 hartree bohr^3
xi_C * L (cubic, Yukawa road) = 2.837297 (dimensionless)
xi_C * L (1x1x1.5, Yukawa road) = 2.328814 (dimensionless)
Cl- RHF/cc-pVDZ energy = -459.542220 hartree, N = 9 orbitals
M2 = 22.2770 bohr^2, M4 = 317.93 bohr^4
isolated LR exchange = -1.106480 hartree
largest neighbour orbital overlap = 4.7e-05
3p shell size = 3, lowest virtual shell size = 3
m_p: 3p = 7.0403, virtual = -0.0356 bohr^2
--- mesh 1x1x1: L = 12 bohr, omega*L = 1.32
xi_C = 0.236441, pi/(w^2 V) = 0.150252, S = 3.7379e-02 hartree
xi_SR = 0.112874, xi_LR = 0.123568 hartree
LR error, xi = 0: +1.10197; xi_C: -1.02601 hartree
LR error, xi_C-pi term: +0.32626; xi_LR: -0.010144 hartree
2piM2/3V = 0.027000, predicted LR error = -0.010144 hartree
Lam2 = 4.4208e-03 hartree/bohr^2, Lam4 = 1.7602e-04 hartree/bohr^4
I = 3.5326e-01; NS = 3.3641e-01, M2 1.641e-02, M4 4.663e-04 hartree
HSE error/electron: pi/w^2 -133.5, xi_SR -6.371 meV
HSE shifts: 3p -290.7, virtual -0.2918, aS = 254.3 meV
--- mesh 2x2x2: L = 24 bohr, omega*L = 2.64
xi_C = 0.118221, pi/(w^2 V) = 0.018782, S = 4.7251e-05 hartree
xi_SR = 0.018734, xi_LR = 0.099486 hartree
LR error, xi = 0: +0.89208; xi_C: -0.17191 hartree
LR error, xi_C-pi term: -0.00287; xi_LR: -0.003299 hartree
2piM2/3V = 0.003375, predicted LR error = -0.003299 hartree
Lam2 = 1.6974e-05 hartree/bohr^2, Lam4 = 4.5041e-06 hartree/bohr^4
I = 5.0137e-04; NS = 4.2525e-04, M2 6.302e-05, M4 1.193e-05 hartree
HSE error/electron: pi/w^2 -0.1895, xi_SR -0.02877 meV
HSE shifts: 3p -0.4913, virtual -0.0161, aS = 0.3214 meV
--- mesh 3x3x3: L = 36 bohr, omega*L = 3.96
xi_C = 0.078814, pi/(w^2 V) = 0.005565, S = 3.5666e-09 hartree
xi_SR = 0.005565, xi_LR = 0.073249 hartree
LR error, xi = 0: +0.65824; xi_C: -0.05108 hartree
LR error, xi_C-pi term: -0.00100; xi_LR: -0.001000 hartree
2piM2/3V = 0.001000, predicted LR error = -0.001000 hartree
Lam2 = 2.7886e-09 hartree/bohr^2, Lam4 = 1.9140e-09 hartree/bohr^4
I = 4.9870e-08; NS = 3.2100e-08, M2 1.035e-08, M4 5.071e-09 hartree
HSE error/electron: pi/w^2 -1.885e-05, xi_SR -6.716e-06 meV
HSE shifts: 3p -6.608e-05, virtual -1.289e-05, aS = 2.426e-05 meV
aS = 1 meV at L = 22.23 bohr = 11.76 angstrom, omega*L = 2.446
S / asymptotic form at that L = 0.934
aS: 4x4x1 (16 k) = 70.33 meV, 2x2x2 (8 k) = 0.321 meV
all tests passed
```
